\section*{Orbital gap, stability and global minimum in Hartree-Fock theory: two counter-examples}

\section{What the gap leaves out}

\textbf{Q.} My Hartree-Fock calculation has converged, and there is a clear gap between the highest occupied and lowest unoccupied orbitals. Moving an electron up costs energy, so the solution must be a minimum. Why run a stability analysis?

\textbf{A.} Because the gap is not the cost of moving an electron up within the system. Let $i,j,k,l$ label occupied spin orbitals and $a,b$ empty ones. Write $v_{pq}=\langle pq||pq\rangle$ for the repulsion energy, exchange included, of the two-electron determinant built from orbitals $p$ and $q$; thus $v_{pp}=0$. The determinant energy and the canonical orbital energies are
\begin{equation}
E_0=\sum_k h_{kk}+\frac12\sum_{kl}v_{kl},\qquad
\varepsilon_p=h_{pp}+\sum_k v_{pk}.
\end{equation}
Now replace $i$ by $a$ without changing the other orbitals. The new electron interacts with every occupied orbital except $i$, which has been vacated:
\begin{align}
\Delta E_{i\to a}&=h_{aa}+\sum_{k\ne i}v_{ak}-h_{ii}-\sum_k v_{ik}\nonumber\\
&=\varepsilon_a-\varepsilon_i-v_{ia}. \label{cost}
\end{align}
The empty level $\varepsilon_a$ includes repulsion from an electron in $i$, and that electron is no longer there. The term $-v_{ia}$ removes this repulsion. It acts as an attraction between the excited electron and the hole.

\textbf{Q.} So instability means that this cost is negative?

\textbf{A.} A negative cost is sufficient, but not necessary. Stability concerns small rotations, which can combine several excitations. Let
\begin{equation}
|\kappa\rangle=e^{X}|0\rangle,\quad X=T-T^\dagger,\quad
T=\sum_{ia}\kappa_{ai}c_a^\dagger c_i ,
\end{equation}
where $|0\rangle$ is the Hartree-Fock determinant. Expanding the energy gives
\begin{equation}
E=E_0+\langle[H,X]\rangle+\tfrac12\langle[[H,X],X]\rangle+\dots
\end{equation}
Since $T^\dagger|0\rangle=0$, the first-order term is $2\,\mathrm{Re}\langle HT\rangle$. It vanishes at a stationary point.

For the second-order term, use $X|0\rangle=T|0\rangle$, $\langle0|X=-\langle0|T^\dagger$ and $T^\dagger T|0\rangle=\|\kappa\|^2|0\rangle$. Then
\begin{align}
E_2&=\tfrac12\langle HXX-2XHX+XXH\rangle\nonumber\\
&=\langle T^\dagger HT\rangle-E_0\|\kappa\|^2+\mathrm{Re}\langle HTT\rangle .
\end{align}
Define matrices between excited determinants,
\begin{equation}
A_{ia,jb}=\langle\Phi_i^a|H-E_0|\Phi_j^b\rangle,\qquad
B_{ia,jb}=\langle\Phi_{ij}^{ab}|H|0\rangle, \label{ab}
\end{equation}
with $|\Phi_i^a\rangle=c_a^\dagger c_i|0\rangle$ and $|\Phi_{ij}^{ab}\rangle=c_a^\dagger c_ic_b^\dagger c_j|0\rangle$. The result is
\begin{equation}
E_2=\frac12\begin{pmatrix}\kappa^\dagger&\kappa^T\end{pmatrix}
\begin{pmatrix}A&B\\B^*&A^*\end{pmatrix}
\begin{pmatrix}\kappa\\\kappa^*\end{pmatrix}. \label{hess}
\end{equation}
I call the square matrix $M$ the Hessian. A negative eigenvalue of $M$ makes a stationary solution unstable, and a strictly positive $M$ makes it a local minimum. Zeros need care: they are harmless if they come from rotating a broken symmetry and all other eigenvalues are positive. For any other zero, higher orders decide. For real matrices, a real $\kappa$ gives $E_2=\kappa^T(A+B)\kappa$, and an imaginary one gives the same form with $A-B$.

The diagonal element $A_{ia,ia}$ is the cost in \eqref{cost}. The gap is one part of one diagonal element.

\section{A gap without stability}

\textbf{Q.} Show me a case where the gap is positive and the Hessian is not.

\textbf{A.} Take two electrons on two sites, with hopping $-t$ and repulsion $U$ when both occupy one site; $t,U>0$. This is the Hubbard dimer. Its bonding and antibonding orbitals are $g=(1,1)/\sqrt2$ and $u=(1,-1)/\sqrt2$. The restricted solution is $|g_\uparrow g_\downarrow\rangle$.

Each spin has density $1/2$ on each site, so each electron feels the potential $U/2$ from the other spin. Hence
\begin{equation}
\varepsilon_g=-t+\tfrac U2,\quad \varepsilon_u=t+\tfrac U2,\quad
\varepsilon_u-\varepsilon_g=2t.
\end{equation}
The gap does not depend on $U$. The total energy is $E_0=-2t+U/2$, because the chance of finding both electrons on the same site is $1/2$. Single excitations do not couple to this state: one that keeps the spins changes the parity, and one that flips a spin changes $S_z$. It is therefore stationary.

\textbf{Q.} And the Hessian?

\textbf{A.} Start with the excitations that keep the spin, $g_\uparrow\to u_\uparrow$ and $g_\downarrow\to u_\downarrow$. Each excited determinant has hopping energy $-t+t=0$ and repulsion $U\sum_s u_s^2g_s^2=U/2$, where $s$ runs over the sites. Subtracting $E_0$ leaves $2t$. The same site sum gives the coupling $U/2$ between them, and also the coupling of $|0\rangle$ to $|u_\uparrow u_\downarrow\rangle$. Thus
\begin{equation}
A=\begin{pmatrix}2t&U/2\\U/2&2t\end{pmatrix},\qquad
B=\begin{pmatrix}0&U/2\\U/2&0\end{pmatrix}.
\end{equation}
The eigenvalues of $A+B$ are $2t\pm U$. Those of $A-B$ are $2t$, twice.

Next take the spin flips $g_\downarrow\to u_\uparrow$ and $g_\uparrow\to u_\downarrow$. Two parallel electrons have no on-site repulsion, so the diagonal of $A$ is $0-E_0=2t-U/2$. Conservation of $S_z$ removes its off-diagonal elements. Performing both flips gives $|u_\downarrow u_\uparrow\rangle=-|u_\uparrow u_\downarrow\rangle$, so the off-diagonal element of $B$ is $-U/2$. Both $A+B$ and $A-B$ then have eigenvalues $2t-U$ and $2t$.

Altogether,
\begin{equation}
2t-U\ (\text{three times}),\quad 2t\ (\text{four times}),\quad 2t+U\ (\text{once}).
\end{equation}
For $U>2t$ the solution is unstable, with its gap still equal to $2t$.

\textbf{Q.} Where does the energy go if I follow a negative direction?

\textbf{A.} Rotate the two spins oppositely:
\begin{equation}
\varphi_\uparrow=\cos\theta\,g+\sin\theta\,u,\qquad
\varphi_\downarrow=\cos\theta\,g-\sin\theta\,u .
\end{equation}
On site 1 the densities are $n_\uparrow=(1+\sin2\theta)/2$ and $n_\downarrow=(1-\sin2\theta)/2$; on site 2 they are exchanged. Each electron has hopping energy $-t\cos2\theta$. With $c=\cos2\theta$,
\begin{equation}
E=-2tc+2U\,\frac{1-\sin^22\theta}{4}=-2tc+\frac{Uc^2}{2}.
\end{equation}
For small $\theta$, $c\simeq1-2\theta^2$ and $c^2\simeq1-4\theta^2$, so
\begin{equation}
E-E_0\simeq4t\theta^2-2U\theta^2=(2t-U)(2\theta^2).
\end{equation}
The rotation vector $(\theta,-\theta)$ has squared length $2\theta^2$, which recovers the eigenvalue $2t-U$.

For $U>2t$, $dE/dc=-2t+Uc=0$ gives $c=2t/U$. The energy there is $-4t^2/U+2t^2/U=-2t^2/U$, and the gain is
\begin{equation}
-2t+\frac U2+\frac{2t^2}{U}=\frac{(U-2t)^2}{2U}.
\end{equation}
It vanishes at the threshold $U=2t$, where the two solutions merge.

For $t=1$ eV and $U=3$ eV, the restricted gap is $2$ eV and the lowest Hessian eigenvalue is $2-3=-1$ eV. The energy falls from $-2+1.5=-0.500$ eV to $-2/3=-0.667$ eV, a gain of $0.167$ eV.

\textbf{Q.} Is the new solution stable?

\textbf{A.} Yes. Its computed Hessian has two zeros, and its next eigenvalue is $1.33$ eV. The zeros are the two ways to tilt the axis of the opposite site moments. Turning about that axis changes nothing, so it adds no third zero.

This does not make the solution exact. Diagonalizing the two-electron Hamiltonian gives $-1.000$ eV, below both determinants. The spin pattern belongs to the best single determinant found here; the instability alone does not show that the exact state has such moments.

\textbf{Q.} My program reported a restricted solution as stable. Could it still have this problem?

\textbf{A.} Yes, if it tested only rotations that treat both spins alike. In the dimer these have eigenvalues $2t+U$ and $2t$, both positive for every $U>0$. The negative directions lie outside that set. A report of stability must say which rotations were allowed.

\section{What stability says about the gap}

\textbf{Q.} Does the implication at least work backwards? Does stability give a positive gap?

\textbf{A.} It does under stated conditions: all occupied-virtual rotations are allowed, $M$ is strictly positive, and the interaction is a pairwise repulsion $V_{pq}\ge0$ between densities. Here $p,q$ label the basis states, such as sites with spin. The normalized two-electron function is $[\varphi_i(p)\varphi_a(q)-\varphi_a(p)\varphi_i(q)]/\sqrt2$, so
\begin{equation}
v_{ia}=\frac12\sum_{pq}V_{pq}
\left|\varphi_i(p)\varphi_a(q)-\varphi_a(p)\varphi_i(q)\right|^2\ge0.
\end{equation}
A positive matrix has positive diagonal elements. Taking $i$ as the highest occupied and $a$ as the lowest empty orbital,
\begin{equation}
\varepsilon_a-\varepsilon_i=A_{ia,ia}+v_{ia}>0 .
\end{equation}
The dimer shows why the argument cannot be reversed: in the spin flips $v_{ia}=U/2$ reduces the diagonal to $2t-U/2$, which is negative only for $U>4t$, and the off-diagonal element of $B$ lowers the curvature further, to $2t-U$, so that it turns negative already for $U>2t$.

\section{Stability without the global minimum}

\textbf{Q.} Suppose I test all rotations and every eigenvalue is positive. Then I have the Hartree-Fock ground state?

\textbf{A.} You have a local minimum. The Hessian describes the energy near one determinant, and a lower one may lie beyond a barrier.

Put two electrons on a square with sites $1,2,3,4$ in cyclic order. Their repulsion is $V_1$ along an edge and $V_2$ along a diagonal, with $w=V_1-V_2>0$. They prefer opposite corners, and there are two such arrangements. Give sites 1 and 3 energy $+\delta/2$, and sites 2 and 4 energy $-\delta/2$, with $0<\delta<w$. Edge hopping is $-t$, with $t>0$.

I freeze both spins in one direction. Spin flips are not part of this model; within it, all complex orbital rotations are allowed.

\textbf{Q.} Without hopping I can see the trap. Moving one electron from the upper diagonal puts it next to the other, at a cost $w-\delta$. Moving the second then gains $w+\delta$.

\textbf{A.} That is the mechanism, and the pair of moves lowers the energy by $2\delta$. Hopping has to be included to see whether the trap survives. Define
\begin{equation}
s_\pm=\frac{|1\rangle\pm|3\rangle}{\sqrt2},\qquad
p_\pm=\frac{|2\rangle\pm|4\rangle}{\sqrt2}.
\end{equation}
The four edges add up to $\langle p_+|h|s_+\rangle=-2t$. For every other pair of these orbitals the hopping terms cancel.

The repulsion is $V_2$ if both electrons are on one diagonal and $V_1$ if they are on different ones. Two reflections, exchanging $1\leftrightarrow3$ or $2\leftrightarrow4$, sort the six two-electron determinants:
\begin{itemize}
\item odd, even: $|s_-s_+\rangle$ with energy $V_2+\delta$, and $|s_-p_+\rangle$ with $V_1$;
\item even, odd: $|p_-p_+\rangle$ with $V_2-\delta$, and $|p_-s_+\rangle$ with $V_1$;
\item odd, odd: $|s_-p_-\rangle$ with $V_1$;
\item even, even: $|s_+p_+\rangle$ with $V_1$.
\end{itemize}
Within each of the first two classes the coupling is $-2t$.

Any mixture in the first class is still one determinant, $|s_-\varphi\rangle$ with $\varphi=\cos\theta\,s_++\sin\theta\,p_+$. Put $W=w-\delta$. Its energy is
\begin{align}
E(\theta)&=\cos^2\theta\,(V_2+\delta)+\sin^2\theta\,V_1-2t\sin2\theta\nonumber\\
&=\frac{V_1+V_2+\delta}{2}-\frac W2\cos2\theta-2t\sin2\theta .
\end{align}
The minimum has $\cos2\theta=W/R$ and $\sin2\theta=4t/R$, with $R=\sqrt{W^2+16t^2}$:
\begin{equation}
E_A=\frac{V_1+V_2+\delta-R}{2}.
\end{equation}
Call this determinant $A$. It is the lower eigenvector of a complete symmetry class, so it is an exact eigenstate of this model and therefore stationary.

\textbf{Q.} An eigenstate can be excited. Is $A$ really a minimum among determinants?

\textbf{A.} Use \eqref{ab}. Since $H|A\rangle=E_A|A\rangle$ and double excitations are orthogonal to $|A\rangle$, the block $B$ is zero. Let $q=-\sin\theta\,s_++\cos\theta\,p_+$ be the empty partner of $\varphi$. The four singly excited determinants are $|s_-q\rangle$, $|s_-p_-\rangle$, $|\varphi q\rangle$ and $|\varphi p_-\rangle$, up to signs. They belong to four different symmetry classes, so the matrix in \eqref{ab} is diagonal.

The first is the upper eigenvector of its class, at $E_A+R$. The next two have energy $V_1$, because $|\varphi q\rangle=|s_+p_+\rangle$. For the last,
\begin{equation}
E_{\varphi p_-}=\cos^2\theta\,V_1+\sin^2\theta\,(V_2-\delta)-2t\sin2\theta .
\end{equation}
Subtracting $E_A=E(\theta)$ cancels the hopping terms:
\begin{align}
E_{\varphi p_-}-E_A
&=(\cos^2\theta-\sin^2\theta)(V_1-V_2)-\delta\nonumber\\
&=w\cos2\theta-\delta .
\end{align}
The Hessian eigenvalues, each doubled by real and imaginary rotations, are
\begin{equation}
R,\qquad V_1-E_A=\frac{W+R}{2}\ (\text{two excitations}),\qquad w\cos2\theta-\delta .
\end{equation}
The first two expressions are positive. Thus $A$ is unstable when $w\cos2\theta<\delta$, and a strict local minimum when $w\cos2\theta>\delta$. As $t\to0$ this becomes $\delta<w$, your classical condition. Hopping reduces $\cos2\theta$ and narrows the range.

\textbf{Q.} And the lower determinant?

\textbf{A.} Exchange the diagonals, which changes $\delta$ to $-\delta$. This gives determinant $B$, not to be confused with the matrix block, with
\begin{equation}
E_B=\frac{V_1+V_2-\delta-R_B}{2},\qquad R_B=\sqrt{(w+\delta)^2+16t^2}.
\end{equation}
Since $R_B>R$,
\begin{equation}
E_A-E_B=\delta+\frac{R_B-R}{2}>0 .
\end{equation}
$B$ is also the global minimum. The lowest energies of the four symmetry classes are $E_A$, $E_B$, $V_1$ and $V_1$, and $V_1>E_A>E_B$. Hence $E_B$ is the exact ground-state energy of the model, and no determinant can lie below it.

\section{Numbers for the square}

\textbf{Q.} How deep can such a trap be?

\textbf{A.} Take a side of $5$ angstrom and bare Coulomb repulsion, $1/r$ in atomic units. Then $V_1=2.880$ eV, $V_2=V_1/\sqrt2=2.036$ eV and $w=0.8435$ eV. With $t=\delta=0.1$ eV,
\begin{align}
W&=0.8435-0.1=0.7435\ \text{eV},\nonumber\\
R&=\sqrt{0.7435^2+16(0.1)^2}=0.8443\ \text{eV},\nonumber\\
\cos2\theta&=0.7435/0.8443=0.8806 .
\end{align}
The lowest Hessian eigenvalue of $A$ is $0.8435\times0.8806-0.1=0.643$ eV, clearly positive. Yet $E_A=2.086$ eV and $E_B=1.896$ eV, so $A$ lies $0.190$ eV too high. In $A$, sites 1 and 3 each hold $0.970$ electron; in $B$, sites 2 and 4 each hold $0.980$.

The gap of $A$ is $3.523$ eV. The electron-hole term for its frontier orbitals is $2.880$ eV, and the difference is the same $0.643$ eV. Neither the gap nor the Hessian warns you about $B$.

\textbf{Q.} How high is the barrier?

\textbf{A.} I have an upper bound. Turn $s_-$ into $p_-$ while turning $\varphi$ into its counterpart in $B$. The highest determinant on this path is $0.180$ eV above $A$. Another path may have a lower top, but any path must first rise, because $A$ is a strict minimum.

The trap disappears when the bias is large enough. The condition $w\cos2\theta=\delta$ gives a critical bias of $0.525$ eV, well below $w$. The lowest eigenvalue is $+0.031$ eV at $0.97$ of that bias and $-0.032$ eV at $1.03$.

\textbf{Q.} Diagonalization also gives $1.896$ eV. Is that a coincidence?

\textbf{A.} No, it is the equality derived above. $B$ is the lower eigenvector of the lowest symmetry class, so it is the exact ground state, and both energies come out as $1.8958$ eV.

\textbf{Q.} But if $A$ is an excited eigenstate, mixing in a little $B$ lowers its energy. How can $A$ be a minimum?

\textbf{A.} The mixture is not a determinant. Let $P_A^\dagger$ and $P_B^\dagger$ create the two electron pairs from the vacuum. For a single determinant, the square of the pair creator vanishes, since it would fill the same orbitals twice. For the mixture,
\begin{equation}
(\cos\eta\,P_A^\dagger+\sin\eta\,P_B^\dagger)^2
=2\sin\eta\cos\eta\,P_A^\dagger P_B^\dagger .
\end{equation}
The four orbitals involved are linearly independent: $s_-$ and $p_-$ are separate, and $\varphi$ leans towards $s_+$ while its counterpart leans towards $p_+$. The right side is therefore nonzero for $0<\eta<\pi/2$. Hartree-Fock theory cannot take this downhill route.

\section{What to do with a converged solution}

\textbf{Q.} Then what should I check?

\textbf{A.} First compute the lowest Hessian eigenvalues, allowing the rotations relevant to your question, including those that break spin symmetry. If one is negative, displace the orbitals along its eigenvector and converge again. In the dimer, this leads away from the restricted solution.

Then start from physically different densities and compare energies. In the square, a start on sites 1 and 3 converges to $A$, and a start on sites 2 and 4 converges to $B$. Continuing from $A$ with a tighter threshold would only give $A$ more accurately.

\textbf{Q.} If several starts agree, is the global minimum established?

\textbf{A.} No. Agreement is evidence, since an untried start might lead lower. A proof needs a lower bound that the solution reaches. The square has one because its exact ground state is a determinant. For the dimer at $U=3$ eV the exact energy is not such a bound: it lies below the unrestricted solution, so that comparison leaves the question open.

\section*{Calculated quantities}
\begin{verbatim}
DIMER
hopping t = 1.0000 eV
on-site repulsion U = 3.0000 eV
restricted HOMO-LUMO gap = 2.0000 eV
restricted Hessian eigenvalues (eV): [-1. -1. -1.  2.  2.  2.  2.  5.]
restricted energy = -0.5000 eV
unrestricted energy = -0.6667 eV
energy gain = 0.1667 eV
unrestricted gap = 3.0000 eV
unrestricted Hessian eigenvalues (eV): [0.     0.     1.3333 1.3333 1.6667 3.     3.     4.3333]
site-1 spin imbalance n_up - n_down = 0.7454 (no unit)
exact dimer energy = -1.0000 eV
SQUARE
side = 5.0000 angstrom
hopping t = 0.1000 eV
bias delta = 0.1000 eV
edge repulsion V1 = 2.8799 eV
diagonal repulsion V2 = 2.0364 eV
w = V1 - V2 = 0.8435 eV
W = w - delta = 0.7435 eV
R = 0.8443 eV
cos(2 theta) for A = 0.8806 (no unit)
energy of A = 2.0860 eV
energy of B = 1.8958 eV
A minus B = 0.1903 eV
gap of A = 3.5228 eV
gap of B = 3.7565 eV
HOMO-LUMO electron-hole term of A = 2.8799 eV
Hessian eigenvalues of A (eV): [0.6428 0.6428 0.7939 0.7939 0.7939 0.7939 0.8443 0.8443]
Hessian eigenvalues of B (eV): [0.8766 0.8766 0.9842 0.9842 0.9842 0.9842 1.0248 1.0248]
site occupations of A (electrons): [0.9702 0.0298 0.9702 0.0298]
site occupations of B (electrons): [0.0198 0.9802 0.0198 0.9802]
critical bias for stability of A = 0.5252 eV
lowest eigenvalue at 0.97 critical bias = 0.0312 eV
lowest eigenvalue at 1.03 critical bias = -0.0321 eV
top of explicit path above A = 0.1797 eV
exact square energy = 1.8958 eV
\end{verbatim}
